# Cubed-cosine average of poled chromophores and the error of its linear approximation: a numerical check

```python
"""
Orientation of dipoles in a poling field, classical Boltzmann statistics.
Result under test, with x = mu*E/(kB*T) and theta the dipole-field angle:
    <cos^3 theta> = (1 + 6/x^2) coth(x) - 3/x - 6/x^3
The linear-field approximation is x/5; it is too large for every x > 0,
with relative error (linear - full)/full = x^2/21 + higher orders.
mu: permanent dipole, E: applied field (no local-field correction),
T: poling temperature, kB: Boltzmann constant.
Neglected effects are sized separately with rough material parameters.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq


def cos3_closed(x):
    return (1 + 6 / x**2) / np.tanh(x) - 3 / x - 6 / x**3


def moment_quadrature(n, x, a=0.0):
    """Average of cos^n from the angular integral; a*cos^2 is an extra
    exponent, used for the anisotropic polarizability."""
    def weight(t):
        c = np.cos(t)
        return np.sin(t) * np.exp(x * (c - 1) + a * c * c)
    top = quad(lambda t: np.cos(t)**n * weight(t), 0, np.pi,
               epsabs=1e-13, epsrel=1e-12)[0]
    bottom = quad(weight, 0, np.pi, epsabs=1e-13, epsrel=1e-12)[0]
    return top / bottom


def moments_recurrence(x, highest):
    """Moments of cos(theta) from integration by parts."""
    values = [1.0]
    for n in range(1, highest + 1):
        boundary = 1 / np.tanh(x) if n % 2 else 1.0
        values.append(boundary - n / x * values[-1])
    return values


def pair_cos3(x, w, cos_gamma, n_u=16, n_phi=24):
    """<cos^3> of one member of a dipole pair in the field.
    w: mu^2/(4 pi eps0 eps r^3 kB T); gamma: angle of separation to field."""
    u, weights = np.polynomial.legendre.leggauss(n_u)
    phi = 2 * np.pi * np.arange(n_phi) / n_phi
    c = np.repeat(u, n_phi)
    s = np.sqrt(1 - c**2)
    p = np.tile(phi, n_u)
    directions = np.column_stack((s * np.cos(p), s * np.sin(p), c))
    g = np.repeat(weights, n_phi) * np.exp(x * c)
    axis = np.array([np.sqrt(1 - cos_gamma**2), 0.0, cos_gamma])
    along = directions @ axis
    coupling = directions @ directions.T - 3 * np.outer(along, along)
    partner = np.exp(-w * coupling) @ g
    return (g * c**3) @ partner / (g @ partner)


def pair_isotropic(x, w, n_u=16, n_phi=24):
    """Pair result averaged over all directions of the separation,
    each direction with equal weight (no Boltzmann weighting)."""
    nodes, weights = np.polynomial.legendre.leggauss(8)
    return sum(0.5 * wt * pair_cos3(x, w, 0.5 * (node + 1), n_u, n_phi)
               for node, wt in zip(nodes, weights))


# Inputs in SI units
debye = 1e-21 / const.c
dipole_D, field_V_um, temperature = 25.0, 100.0, 400.0
mu = dipole_D * debye
E = field_V_um * 1e6
kT = const.k * temperature
x = mu * E / kT

# Closed form and moment recurrence against the angular integral
full = moment_quadrature(3, x)
for trial in (0.3, 1.0, x, 4.0, 12.0):
    assert abs(cos3_closed(trial) - moment_quadrature(3, trial)) < 1e-9
M = moments_recurrence(x, 5)
for n in range(1, 6):
    assert abs(M[n] - moment_quadrature(n, x)) < 1e-9

# Small-field expansion, from exact integrals of the Taylor terms
X, U = sp.symbols("x u")
taylor = sum((X * U)**n / sp.factorial(n) for n in range(9))
top = sp.integrate(sp.expand(U**3 * taylor), (U, -1, 1))
bottom = sp.integrate(sp.expand(taylor), (U, -1, 1))
series = sp.expand(sp.series(top / bottom, X, 0, 6).removeO())
assert series.coeff(X, 1) == sp.Rational(1, 5)
assert series.coeff(X, 3) == -sp.Rational(1, 105)
assert series.coeff(X, 5) == sp.Rational(4, 4725)
ratio = sp.series(sp.cancel(X * bottom / (5 * top)), X, 0, 4).removeO()
assert sp.expand(ratio).coeff(X, 2) == sp.Rational(1, 21)

# The linear formula is too large over a wide range of fields
for trial in np.geomspace(0.05, 20, 25):
    assert moment_quadrature(3, trial) < trial / 5

linear = x / 5
cubic = x / 5 - x**3 / 105
error = linear / full - 1
x_five = brentq(lambda y: y / 5 / cos3_closed(y) - 1.05, 0.3, 3)
assert abs(x_five / 5 / moment_quadrature(3, x_five) - 1.05) < 1e-8
field_five = x_five * kT / mu / 1e6

# Local field: Onsager factor for a gas-phase dipole, rough eps and n;
# eps is an assumed value, not derived from the dipole density below
eps_r, n_opt = 5.0, 1.6
onsager = eps_r * (n_opt**2 + 2) / (n_opt**2 + 2 * eps_r)
x_local = onsager * x
full_local = moment_quadrature(3, x_local)

# Neighbouring dipoles at the inverse cube root of a rough number density;
# randomly placed centres have closer nearest neighbours on average.
# Screening divides by eps alone, without local-field factors
density_cm3 = 1e20
spacing = (density_cm3 * 1e6)**(-1 / 3)
w_bare = mu**2 / (4 * np.pi * const.epsilon_0 * spacing**3 * kT)
w_screened = w_bare / eps_r
assert abs(pair_cos3(x, 0.0, 0.4) - full) < 1e-9
h = 1e-4
slope = M[4] - M[3] * M[1]
slope_fd = (moment_quadrature(3, x + 1e-3)
            - moment_quadrature(3, x - 1e-3)) / 2e-3
assert abs(slope - slope_fd) < 1e-6
d_along = (pair_cos3(x, h, 1.0) - pair_cos3(x, -h, 1.0)) / (2 * h)
d_across = (pair_cos3(x, h, 0.0) - pair_cos3(x, -h, 0.0)) / (2 * h)
d_average = (pair_isotropic(x, h) - pair_isotropic(x, -h)) / (2 * h)
assert abs(d_along - 2 * M[1] * slope) < 1e-6
assert abs(d_across + M[1] * slope) < 1e-6
assert abs(d_average) < 1e-6
pair_results = {}
mesh_shift = 0.0
for name, w in (("screened", w_screened), ("unscreened", w_bare)):
    coarse = np.array([pair_cos3(x, w, 1.0), pair_cos3(x, w, 0.0),
                       pair_isotropic(x, w)])
    fine = np.array([pair_cos3(x, w, 1.0, 22, 32),
                     pair_cos3(x, w, 0.0, 22, 32),
                     pair_isotropic(x, w, 22, 32)])
    mesh_shift = max(mesh_shift, np.max(np.abs(fine - coarse)))
    pair_results[name] = fine
assert mesh_shift < 1e-6

# Anisotropic polarizability: energy -(1/2) dalpha E^2 cos^2(theta)
alpha_volume_A3 = 50.0
delta_alpha = 4 * np.pi * const.epsilon_0 * alpha_volume_A3 * 1e-30
a = delta_alpha * E**2 / (2 * kT)
shift_alpha = moment_quadrature(3, x, a) - full
first_order = a * (M[5] - M[3] * M[2])
assert abs(shift_alpha / first_order - 1) < 0.02

# Processing: lower freeze-in temperature, and voltage lost elsewhere
freeze_K = 390.0
full_freeze = moment_quadrature(3, x * temperature / freeze_K)
voltage_fraction = 0.9
full_loss = moment_quadrature(3, voltage_fraction * x)

meV = const.e * 1e-3
print(f"Dipole: {dipole_D:.1f} D")
print(f"Dipole in SI: {mu:.4e} C m")
print(f"Poling field: {field_V_um:.1f} V/um")
print(f"Poling temperature: {temperature:.1f} K")
print(f"Dipole energy mu*E: {mu * E / meV:.3f} meV")
print(f"Thermal energy kB*T: {kT / meV:.3f} meV")
print(f"x = mu*E/(kB*T): {x:.5f} (dimensionless)")
print(f"coth(x): {1 / np.tanh(x):.5f} (dimensionless)")
print(f"<cos>: {M[1]:.5f} (dimensionless)")
print(f"<cos^2>: {M[2]:.5f} (dimensionless)")
print(f"<cos^3>, closed form: {cos3_closed(x):.5f} (dimensionless)")
print(f"<cos^3>, quadrature: {full:.5f} (dimensionless)")
print(f"Linear x/5: {linear:.5f} (dimensionless)")
print(f"Linear minus full: {linear - full:.5f} (dimensionless)")
print(f"Relative error of linear: {100 * error:.2f} %")
print(f"Leading error estimate x^2/21: {100 * x**2 / 21:.2f} %")
print(f"Cubic x/5 - x^3/105: {cubic:.5f} (dimensionless)")
print(f"Relative error of cubic: {100 * (cubic / full - 1):.2f} %")
print(f"x at 5% linear error: {x_five:.4f} (dimensionless)")
print(f"Field at 5% linear error: {field_five:.2f} V/um")
print("--- Neglected effects, rough parameters ---")
print(f"Relative permittivity: {eps_r:.1f} (dimensionless)")
print(f"Refractive index: {n_opt:.1f} (dimensionless)")
print(f"Onsager factor: {onsager:.3f} (dimensionless)")
print(f"x with local field: {x_local:.3f} (dimensionless)")
print(f"<cos^3> with local field: {full_local:.4f} (dimensionless)")
print(f"Linear error there: {100 * (x_local / 5 / full_local - 1):.1f} %")
print(f"Number density: {density_cm3:.1e} cm^-3")
print(f"Inverse cube root of density: {spacing * 1e9:.3f} nm")
for name, w in (("screened", w_screened), ("unscreened", w_bare)):
    along, across, average = pair_results[name]
    print(f"Pair coupling/kBT, {name}: {w:.3f} (dimensionless)")
    print(f"  <cos^3>, pair along field: {along:.4f}")
    print(f"  <cos^3>, pair across field: {across:.4f}")
    print(f"  <cos^3>, uniform direction average: {average:.4f}")
print(f"Largest pair mesh shift: {mesh_shift:.1e} (dimensionless)")
print(f"Polarizability anisotropy: {alpha_volume_A3:.1f} A^3")
print(f"Its energy/kBT: {a:.5f} (dimensionless)")
print(f"Its shift of <cos^3>: {shift_alpha:.6f} (dimensionless)")
print(f"Freeze-in temperature: {freeze_K:.1f} K")
print(f"<cos^3> at freeze-in: {full_freeze:.5f} (dimensionless)")
print(f"Voltage fraction on film: {100 * voltage_fraction:.0f} %")
print(f"<cos^3> at that voltage: {full_loss:.5f} (dimensionless)")
print("success")
```

Printed output:

```
Dipole: 25.0 D
Dipole in SI: 8.3391e-29 C m
Poling field: 100.0 V/um
Poling temperature: 400.0 K
Dipole energy mu*E: 52.049 meV
Thermal energy kB*T: 34.469 meV
x = mu*E/(kB*T): 1.51000 (dimensionless)
coth(x): 1.10261 (dimensionless)
<cos>: 0.44036 (dimensionless)
<cos^2>: 0.41674 (dimensionless)
<cos^3>, closed form: 0.27464 (dimensionless)
<cos^3>, quadrature: 0.27464 (dimensionless)
Linear x/5: 0.30200 (dimensionless)
Linear minus full: 0.02736 (dimensionless)
Relative error of linear: 9.96 %
Leading error estimate x^2/21: 10.86 %
Cubic x/5 - x^3/105: 0.26921 (dimensionless)
Relative error of cubic: -1.98 %
x at 5% linear error: 1.0471 (dimensionless)
Field at 5% linear error: 69.35 V/um
--- Neglected effects, rough parameters ---
Relative permittivity: 5.0 (dimensionless)
Refractive index: 1.6 (dimensionless)
Onsager factor: 1.815 (dimensionless)
x with local field: 2.741 (dimensionless)
<cos^3> with local field: 0.4278 (dimensionless)
Linear error there: 28.1 %
Number density: 1.0e+20 cm^-3
Inverse cube root of density: 2.154 nm
Pair coupling/kBT, screened: 0.226 (dimensionless)
  <cos^3>, pair along field: 0.3051
  <cos^3>, pair across field: 0.2583
  <cos^3>, uniform direction average: 0.2742
Pair coupling/kBT, unscreened: 1.132 (dimensionless)
  <cos^3>, pair along field: 0.4216
  <cos^3>, pair across field: 0.1795
  <cos^3>, uniform direction average: 0.2663
Largest pair mesh shift: 2.9e-15 (dimensionless)
Polarizability anisotropy: 50.0 A^3
Its energy/kBT: 0.00504 (dimensionless)
Its shift of <cos^3>: 0.000433 (dimensionless)
Freeze-in temperature: 390.0 K
<cos^3> at freeze-in: 0.28047 (dimensionless)
Voltage fraction on film: 90 %
<cos^3> at that voltage: 0.25122 (dimensionless)
success
```
